# Equilibrium critical thickness of a coherent SiGe/Si superlattice: verification in Python

```python
# Result under test: a coherent stack of 5 nm Si0.8Ge0.2 / 15 nm Si on Si(001)
# loses equilibrium stability near 65 nm total thickness (average-misfit film),
# although each alloy layer is far below its own critical thickness.
# Critical thickness h: h = A ln(alpha h/b), A = K b/(4 pi M f cos(lambda)).
# f misfit, b Burgers length, M biaxial modulus, K line-energy modulus,
# alpha core parameter, b cos(lambda) in-plane edge component of b.
# Axes: x in the interface and normal to the line, y vertical, z along the line.
# Lengths are in nm and moduli in GPa, so line energies are in GPa nm^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

# Inputs: rough room-temperature values for Si and Ge
a_si, a_ge, x_ge = 0.5431, 0.5658, 0.20
c11, c12, c44 = 166.0, 64.0, 80.0
d_alloy, d_si = 5.0, 15.0
period = d_alloy + d_si
alpha0 = np.e

mu = (c11 - c12) / 2
nu = c12 / (c11 + c12)
M = 2 * mu * (1 + nu) / (1 - nu)
misfit = x_ge * (a_ge - a_si) / a_si
mean_misfit = misfit * d_alloy / period

# Crystal geometry
axes = np.array([[1, -1, 0], [0, 0, np.sqrt(2)], [-1, -1, 0]]) / np.sqrt(2)
burgers = axes @ (a_si / 2 * np.array([1.0, 0.0, 1.0]))
b = np.linalg.norm(burgers)
bx, by, bz = burgers
cos_lambda, cos_beta = bx / b, abs(bz) / b
assert np.allclose([cos_lambda, cos_beta], 0.5)
K = mu * (1 - nu * cos_beta**2) / (1 - nu)


def stiffness(k11, k12, k44):
    """Fourth-rank cubic stiffness in the dislocation axes."""
    d = np.eye(3)
    c = (k12 * np.einsum('ij,kl->ijkl', d, d)
         + k44 * (np.einsum('ik,jl->ijkl', d, d)
                  + np.einsum('il,jk->ijkl', d, d)))
    for i in range(3):
        c[i, i, i, i] += k11 - k12 - 2 * k44
    return np.einsum('ai,bj,ck,dl,ijkl->abcd', axes, axes, axes, axes, c)


C = stiffness(c11, c12, c44)


def film_energy(f, density):
    """Strain energy per volume with a line density (1/nm) below the layer."""
    e = np.zeros((3, 3))
    e[0, 0] = -f + bx * density
    e[2, 2] = -f
    e[0, 2] = e[2, 0] = bz * density / 2
    v = np.linalg.solve(C[:, 1, :, 1], -np.einsum('ikl,kl->i', C[:, 1], e))
    e[:, 1] += v / 2
    e[1, :] += v / 2
    return 0.5 * np.einsum('ij,ijkl,kl', e, C, e)


# Test: energy released by a line at the base of four periods
dn = 1e-4
layers = [(misfit, d_alloy), (0.0, d_si)] * 4
released = -sum(h * (film_energy(f, dn) - film_energy(f, -dn)) / (2 * dn)
                for f, h in layers)
assert np.isclose(released, M * mean_misfit * 4 * period * bx, rtol=1e-7)
assert np.isclose(film_energy(misfit, 0), M * misfit**2, rtol=1e-9)


def edge_stress(x, y):
    """Bulk stress xx, yy, xy of the edge part of the dislocation."""
    D = mu / (2 * np.pi * (1 - nu)) / (x * x + y * y)**2
    diff = x * x - y * y
    return (D * (-bx * y * (3 * x * x + y * y) + by * x * diff),
            D * (bx * y * diff + by * x * (3 * y * y + x * x)),
            D * (bx * x * diff + by * y * diff))


def image_force(h):
    """Upward force after surface tractions are cancelled by line loads."""
    def integrand(t):
        s = h * np.tan(t)
        r2 = s * s + h * h
        _, syy, sxy = edge_stress(s, h)
        radial = -2 * (sxy * s + syy * h) / (np.pi * r2)
        edge = -(bx * radial * s * s + by * radial * s * h) / r2
        load_z = -mu * bz * s / (2 * np.pi * r2)
        screw = -bz * load_z * s / (np.pi * r2)
        return (edge + screw) * h / np.cos(t)**2
    return quad(integrand, -np.pi / 2, np.pi / 2, epsabs=1e-12)[0]


for depth in (5.0, 65.0):
    assert np.isclose(image_force(depth), K * b * b / (4 * np.pi * depth),
                      rtol=1e-6)

# Test: two lines on one inclined glide plane have twice the log coefficient
R = 5.0
ux, uy = np.array([bx, by]) / np.hypot(bx, by)
sxx, syy, sxy = edge_stress(R * ux, R * uy)
pair_force = ((bx * sxy + by * syy) * ux - (bx * sxx + by * sxy) * uy
              + mu * bz**2 / (2 * np.pi * R))
assert np.isclose(pair_force, 2 * K * b * b / (4 * np.pi * R), rtol=1e-9)


def line_tensor(c):
    """Line-energy tensor of a general elastic medium by angular average."""
    total = np.zeros((3, 3))
    angles = np.arange(360) * np.pi / 360
    for t in angles:
        n = np.array([np.cos(t), np.sin(t), 0])
        m = np.array([-np.sin(t), np.cos(t), 0])
        q = np.einsum('ijkl,j,l->ik', c, n, n)
        r = np.einsum('ijkl,j,l->ik', c, n, m)
        s = np.einsum('ijkl,j,l->ik', c, m, m)
        total += q - r @ np.linalg.solve(s, r.T)
    return total / len(angles)


lame = 2 * mu * nu / (1 - 2 * nu)
L_iso = line_tensor(stiffness(lame + 2 * mu, lame, mu))
assert np.isclose(burgers @ L_iso @ burgers / b**2, K, rtol=1e-8)
L_cubic = line_tensor(C)
assert np.isclose(L_cubic[2, 2], np.sqrt(c44 * mu), rtol=1e-8)
K_cubic = burgers @ L_cubic @ burgers / b**2


def length_A(f, modulus=K):
    return modulus * b / (4 * np.pi * M * f * cos_lambda)


def critical(A, alpha=alpha0):
    return -A * lambertw(-b / (alpha * A), -1).real


def needed(A, H, alpha=alpha0):
    """Alloy thickness that balances the line energy at depth H."""
    return A * np.log(alpha * H / b)


def layered_onset(A, alpha=alpha0, d=d_alloy, p=period):
    """Total thickness at which a line at the base first gains energy."""
    for n in range(2000):
        top = n * p + d
        if (n + 1) * d > needed(A, top, alpha):
            return brentq(lambda H: n * d + H - n * p - needed(A, H, alpha),
                          max(n * p, b), top)
    raise ValueError('no onset found')


A1, A_mean = length_A(misfit), length_A(mean_misfit)
h_single, h_buried, h_stack = critical(A1), critical(2 * A1), critical(A_mean)
for A, h in ((A1, h_single), (2 * A1, h_buried), (A_mean, h_stack)):
    root = brentq(lambda t: t - needed(A, t), A, 1000)
    assert np.isclose(root, h, rtol=1e-9)
assert d_alloy < h_single < h_buried
assert 60 < h_stack < 70
assert h_stack > 4 * h_single

# Test: only the mean misfit can be relieved by lines at the base
stored = sum(h * M * f**2 for f, h in layers)
best = minimize_scalar(lambda s: sum(h * film_energy(f - s, 0)
                                     for f, h in layers),
                       bounds=(0, misfit), method='bounded',
                       options={'xatol': 1e-10})
mean_part = M * mean_misfit**2 * 4 * period
assert np.isclose(best.x, mean_misfit, rtol=1e-4)
assert np.isclose(stored - best.fun, mean_part, rtol=1e-5)

# Test: scan every line depth while the stack grows
onset = layered_onset(A1)


def alloy_below(y):
    return d_alloy * np.floor(y / period) + np.minimum(y % period, d_alloy)


step = 0.1
for i in range(5, 1200):
    H = i * step
    y = np.arange(i) * step
    y = y[H - y >= b]
    gain = alloy_below(H) - alloy_below(y) - needed(A1, H - y)
    if gain.max() > 0:
        break
assert gain.max() > 0 and np.argmax(gain) == 0
assert abs(H - onset) <= step + 1e-9
assert 3 * d_alloy < needed(A1, 3 * period)
assert 4 * d_alloy > needed(A1, 4 * period)

# Test: a finely divided stack approaches the average-misfit film
fine_onset = layered_onset(A1, d=d_alloy / 20, p=period / 20)
assert abs(fine_onset - h_stack) < period / 20

# Neglected effects (rough inputs)
bowing = 0.0027            # nm, lattice parameter lies below the linear rule
expansion_gap = 3.3e-6     # 1/K, Ge minus Si
T_room, T_grow, T_use = 300.0, 823.0, 400.0
surface_energy = 1.4       # J/m^2
glide_barrier = 2.2        # eV
f_bow = misfit - bowing * x_ge * (1 - x_ge) / a_si
df_heat = x_ge * expansion_gap * (T_grow - T_room)
variants = [('base model', A1, alpha0),
            ('core alpha=2', A1, 2.0),
            ('core alpha=4', A1, 4.0),
            ('bowing', length_A(f_bow), alpha0),
            ('growth temperature', length_A(misfit + df_heat), alpha0),
            ('anisotropic line', length_A(misfit, K_cubic), alpha0),
            ('last three together', length_A(f_bow + df_heat, K_cubic), alpha0)]
to_eV = 1e-18 / const.e    # GPa nm^2 to eV/nm
line_energy = K * b * b / (4 * np.pi) * np.log(alpha0 * h_stack / b)
drive = M * mean_misfit * h_stack * bx
assert np.isclose(line_energy, drive, rtol=1e-9)
step_energy = surface_energy * abs(by) * 1e-18 / const.e
H10 = 10 * period
excess = M * mean_misfit - K * b * b / (4 * np.pi) * np.log(
    alpha0 * H10 / b) / (bx * H10)
kT = const.k / const.e
slowdown = np.exp(glide_barrier / kT * (1 / T_use - 1 / T_grow))


def show(label, value, unit, fmt='.4g'):
    print(f'{label}: {value:{fmt}} {unit}'.rstrip())


show('Si lattice parameter', a_si, 'nm')
show('Ge lattice parameter', a_ge, 'nm')
print(f'C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa')
show('shear modulus mu', mu, 'GPa')
show('Poisson ratio nu', nu, '')
show('biaxial modulus M', M, 'GPa')
show('Burgers length b', b, 'nm')
show('in-plane edge part of b', bx, 'nm')
show('line modulus K, isotropic', K, 'GPa')
show('alloy misfit', 100 * misfit, '%')
show('average misfit', 100 * mean_misfit, '%')
show('alloy layer stress magnitude', 1000 * M * misfit, 'MPa')
show('average stress magnitude', 1000 * M * mean_misfit, 'MPa')
show('length A, alloy', A1, 'nm')
show('length A, average film', A_mean, 'nm')
show('critical thickness, single alloy layer', h_single, 'nm')
show('critical thickness, buried layer alone', h_buried, 'nm')
show('critical thickness, average-misfit stack', h_stack, 'nm')
show('stack threshold / single-layer threshold', h_stack / h_single, '')
show('line energy = released energy at threshold', line_energy * to_eV, 'eV/nm')
show('share of strain energy in mean misfit', 100 * mean_part / stored, '%')
print('alloy layer | total nm | alloy present nm | alloy needed nm')
for n in range(1, 5):
    H = (n - 1) * period + d_alloy
    print(f'{n} | {H:.0f} | {n*d_alloy:.0f} | {needed(A1, H):.2f}')
for n in (3, 4):
    print(f'{n} full periods: {n*period:.0f} nm, alloy {n*d_alloy:.0f} nm, '
          f'needed {needed(A1, n*period):.2f} nm')
show('layer-by-layer onset', onset, 'nm')
show('onset with 1 nm period', fine_onset, 'nm')
show('bowing coefficient (rough)', bowing, 'nm')
show('alloy misfit with bowing', 100 * f_bow, '%')
show('thermal expansion gap Ge-Si (rough)', expansion_gap, '1/K')
print(f'room, growth, use temperature: {T_room:.0f}, {T_grow:.0f}, {T_use:.0f} K')
show('added misfit at growth temperature', 100 * df_heat, '%')
show('line modulus K, cubic', K_cubic, 'GPa')
print('case | single nm | average stack nm | layered onset nm')
for name, A, alpha in variants:
    single, stack = critical(A, alpha), critical(4 * A, alpha)
    assert single > d_alloy and stack < H10
    print(f'{name} | {single:.1f} | {stack:.1f} | '
          f'{layered_onset(A, alpha):.1f}')
show('surface energy (rough)', surface_energy, 'J/m^2')
show('surface step energy, rough bound', step_energy, 'eV/nm', '.2g')
show('step / line energy', 100 * step_energy / (line_energy * to_eV), '%', '.2g')
show('mean excess stress, ten periods (200 nm)', 1000 * excess, 'MPa', '.3g')
show('glide barrier (rough)', glide_barrier, 'eV')
show('glide slowdown, growth to use temperature', slowdown, 'times', '.1e')
print('finished without a failed check')
```

Output:

```
Si lattice parameter: 0.5431 nm
Ge lattice parameter: 0.5658 nm
C11, C12, C44: 166, 64, 80 GPa
shear modulus mu: 51 GPa
Poisson ratio nu: 0.2783
biaxial modulus M: 180.7 GPa
Burgers length b: 0.384 nm
in-plane edge part of b: 0.192 nm
line modulus K, isotropic: 65.75 GPa
alloy misfit: 0.8359 %
average misfit: 0.209 %
alloy layer stress magnitude: 1510 MPa
average stress magnitude: 377.5 MPa
length A, alloy: 2.661 nm
length A, average film: 10.64 nm
critical thickness, single alloy layer: 11.77 nm
critical thickness, buried layer alone: 28.18 nm
critical thickness, average-misfit stack: 65.31 nm
stack threshold / single-layer threshold: 5.55
line energy = released energy at threshold: 29.55 eV/nm
share of strain energy in mean misfit: 25 %
alloy layer | total nm | alloy present nm | alloy needed nm
1 | 5 | 5 | 9.49
2 | 25 | 10 | 13.77
3 | 45 | 15 | 15.34
4 | 65 | 20 | 16.32
3 full periods: 60 nm, alloy 15 nm, needed 16.10 nm
4 full periods: 80 nm, alloy 20 nm, needed 16.87 nm
layer-by-layer onset: 61.15 nm
onset with 1 nm period: 65.07 nm
bowing coefficient (rough): 0.0027 nm
alloy misfit with bowing: 0.7564 %
thermal expansion gap Ge-Si (rough): 3.3e-06 1/K
room, growth, use temperature: 300, 823, 400 K
added misfit at growth temperature: 0.03452 %
line modulus K, cubic: 80.49 GPa
case | single nm | average stack nm | layered onset nm
base model | 11.8 | 65.3 | 61.2
core alpha=2 | 10.7 | 61.4 | 44.5
core alpha=4 | 13.1 | 70.2 | 62.2
bowing | 13.4 | 73.6 | 62.9
growth temperature | 11.2 | 62.2 | 44.7
anisotropic line | 15.3 | 83.1 | 65.0
last three together | 16.4 | 88.7 | 81.9
surface energy (rough): 1.4 J/m^2
surface step energy, rough bound: 2.4 eV/nm
step / line energy: 8 %
mean excess stress, ten periods (200 nm): 232 MPa
glide barrier (rough): 2.2 eV
glide slowdown, growth to use temperature: 1.8e+14 times
finished without a failed check
```
